**Ethylene on a buckled Si dimer: orbital crossing, site preference and sticking**

The program compares the mirror-symmetric approach of ethylene to a Si dimer with an approach above one atom. Here $b$, $t$ and $g$ are the C–C, Si–Si and C–Si hoppings, $D$ is half the difference between the dimer site energies, and $s=\sqrt{t^2+D^2}$. It asserts that the flat symmetric path has no electronic gain at sampled contacts below $g^2=bt$ and a closed gap at that point, and it compares the closed-form energy and the second-order gains above a single atom with numerical diagonalization. For Si$_2$H$_4$ and ethylene it asserts that the ring product has one more mirror-odd occupied orbital than the reactants, and that the lower atom is the least repulsive of three sites at 0.26 nm in closed-shell MP2/6-31G*. The comparison with the flat symmetric site is uncertain, because a closed-shell reference describes the nearly diradical flat dimer poorly. The size of the preference over the upper atom also depends on this reference, because the closed-shell solutions for the buckled dimer and for the complex above its upper atom are unstable to spin localization too. It also asserts that the MP2/6-31G* interaction of the rigid cluster above the lower atom is repulsive at 0.26 and 0.32 nm; the printed energy at 0.40 nm is repulsive too. These values are not converged with the basis: def2-TZVP lowers the energy at 0.26 nm from 0.70 to 0.36 eV, so the signs at 0.32 and 0.40 nm remain unsettled. The bound precursor is therefore an assumption of the sticking model, not a result. With the assumed barriers and prefactors, the output gives sticking probabilities of 0.958 at 300 K and 0.324 at 600 K, and the formula is asserted to agree with the three-state rate equations.

## Verification by program

```python
"""Ethylene on a Si(001) dimer: why the forbidden [2+2] addition is bypassed.

Result under test: with the mirror plane kept and a flat dimer, frontier
electrons gain nothing until an orbital crossing at g^2 = b*t.  A buckled dimer
has its empty orbital mainly on the lower atom, which accepts the ethylene pi
pair.  The rigid molecular cluster tests site preference; in MP2/6-31G* it is repulsive
at the two shorter contacts above the lower atom, and the basis is too small to
settle binding, so the precursor well used in the sticking model is a premise.
Symbols: b, t = C-C and Si-Si hopping; g = hopping of one C-Si contact;
D = half the site-energy difference of the dimer; s = sqrt(t^2 + D^2);
W = energy of four electrons in the four frontier orbitals (all in eV).
Molecular part: Si2H4 with surface-like back bonds + C2H4, MP2/6-31G*.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import expm
from pyscf import gto, scf, mp, fci, lib

lib.num_threads(1)
HARTREE = const.physical_constants["Hartree energy in eV"][0]
KB = const.k / const.e


# ---------------- four-orbital model ----------------
def hamiltonian(b, t, D, c1_low, c2_low, c2_up):
    """Site order: carbon 1, carbon 2, lower Si, upper Si."""
    h = np.zeros((4, 4))
    h[0, 1], h[2, 3] = -b, -t
    h[0, 2], h[1, 2], h[1, 3] = -c1_low, -c2_low, -c2_up
    return h + h.T + np.diag([0, 0, D, -D])


def electronic(h):
    return 2 * np.linalg.eigvalsh(h)[:2].sum()


def gap(h):
    e = np.linalg.eigvalsh(h)
    return e[2] - e[1]


b, t, D = 3.0, 0.4, 0.7
s = np.hypot(t, D)
g_cross = np.sqrt(b * t)

# flat dimer, mirror kept: no gain before the crossing, gain after it
for x in (0.2, 0.5, 0.9):
    change = electronic(hamiltonian(b, t, 0, x*g_cross, 0, x*g_cross)) + 2*(b+t)
    assert abs(change) < 1e-10
assert electronic(hamiltonian(b, t, 0, 1.3*g_cross, 0, 1.3*g_cross)) < -2*(b+t) - 0.01
assert gap(hamiltonian(b, t, 0, g_cross, 0, g_cross)) < 1e-7

# closed form of W and of the determinant for random parameters
rng = np.random.default_rng(4)
for bb, tt, dd, gg in rng.uniform(0.1, 3, (30, 4)):
    h = hamiltonian(bb, tt, dd, gg, 0, gg)
    det = (bb*tt - gg**2)**2 + (bb*dd)**2
    W = -2*np.sqrt(bb**2 + tt**2 + dd**2 + 2*gg**2 + 2*np.sqrt(det))
    assert abs(np.linalg.det(h) - det) < 1e-8 * (1 + det)
    assert abs(electronic(h) - W) < 1e-8

# second-order gain per g^2 for ethylene above one atom
small = 0.01
gain_coeff = {}
for name, dd in (("lower", D), ("upper", -D), ("flat", 0.0)):
    # reversing D turns the contacted atom into the upper one
    num = (electronic(hamiltonian(b, t, dd, 0, 0, 0))
           - electronic(hamiltonian(b, t, dd, small, small, 0))) / small**2
    ss = np.hypot(t, dd)
    formula = 2 * (1 + dd/ss) / (b + ss)
    assert abs(num - formula) < 2e-3 * formula
    gain_coeff[name] = formula

# gap along the mirror path and along the path through the complex
g_end = 3.0
g_scan = np.sort(np.append(np.linspace(0, g_end, 301), g_cross))
gap_flat = min(gap(hamiltonian(b, t, 0, g, 0, g)) for g in g_scan)
gap_buckled = min(gap(hamiltonian(b, t, D, g, 0, g)) for g in g_scan)
entry = [(g, g, 0.0) for g in np.linspace(0, g_cross, 100)]
shift = [tuple((1-x)*np.array([g_cross, g_cross, 0]) + x*np.array([g_end, 0, g_end]))
         for x in np.linspace(0, 1, 200)]
gap_asym = min(gap(hamiltonian(b, t, D, *c)) for c in entry + shift)
W_shift = np.array([electronic(hamiltonian(b, t, D, *c)) for c in shift])
rise = W_shift.max() - W_shift[0]
assert gap_flat < 1e-7 and gap_asym > gap_buckled > 0.1
gain_asym = electronic(hamiltonian(b, t, D, 0, 0, 0)) - W_shift[0]


# neglected on-site repulsion U: exact four-electron ground state
def correlated(h, U):
    eri = np.zeros((4,) * 4)
    for i in range(4):
        eri[i, i, i, i] = U
    return fci.direct_spin1.FCI().kernel(h, eri, 4, (2, 2))[0]


U = 1.0
free = hamiltonian(b, t, 0, 0, 0, 0)
assert abs(correlated(free, 0.0) - electronic(free)) < 1e-7
gain_sym_U = correlated(free, U) - correlated(
    hamiltonian(b, t, 0, g_cross, 0, g_cross), U)
gain_asym_U = correlated(hamiltonian(b, t, D, 0, 0, 0), U) - correlated(
    hamiltonian(b, t, D, g_cross, g_cross, 0), U)
assert gain_asym_U > gain_sym_U > 0

# ---------------- molecular calculation (lengths in angstrom) ----------------
LENGTH, TILT = 2.30, 18.0
HALF_CC = 0.669


def unit(v):
    return np.asarray(v) / np.linalg.norm(v)


def dimer(tilt_deg, offset):
    """Upper Si, lower Si, then two H for each along surface-like back bonds."""
    a = np.radians(tilt_deg)
    half = 0.5 * LENGTH * np.array([np.cos(a), 0, -np.sin(a)])
    centre = np.array([offset, 0, 0])
    up, low = centre - half, centre + half
    atoms = [("Si", up), ("Si", low)]
    for si, side in ((up, -1), (low, 1)):
        for y in (-1.92, 1.92):
            anchor = np.array([side * 1.92, y, -1.11])
            atoms.append(("H", si + 1.48 * unit(anchor - si)))
    return atoms


def ethylene(centre, axis):
    atoms = []
    for sign in (-1, 1):
        c = centre + sign * HALF_CC * axis
        atoms.append(("C", c))
        for y in (-0.925, 0.925):
            atoms.append(("H", c + sign * 0.565 * axis + np.array([0, y, 0])))
    return atoms


def above_atom(surface, index, contact):
    """Ethylene centred on the dangling-bond axis of one Si atom."""
    si = surface[index][1]
    first_h = 2 + 2 * index
    neighbours = [surface[1-index][1], surface[first_h][1], surface[first_h+1][1]]
    normal = unit(-sum(unit(n - si) for n in neighbours))
    axis = np.array([normal[2], 0, -normal[0]])
    return ethylene(si + np.sqrt(contact**2 - HALF_CC**2) * normal, axis)


def solve(atoms, core, eri=None):
    mol = gto.M(atom=[[a, tuple(x)] for a, x in atoms], basis="6-31g*", verbose=0)
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-8
    mf._eri = mol.intor("int2e", aosym="s8") if eri is None else eri
    mf.kernel()
    assert mf.converged
    corr = mp.MP2(mf, frozen=core).kernel()[0]
    return mf, mf.e_tot, mf.e_tot + corr


def ghosts(atoms):
    return [("ghost-" + a, x) for a, x in atoms]


def interaction(surface, molecule):
    """Counterpoise-corrected HF and MP2 interaction energies in eV."""
    both, hf, m2 = solve(surface + molecule, 12)
    fs, hf_s, m2_s = solve(surface + ghosts(molecule), 10, both._eri)
    fm, hf_m, m2_m = solve(ghosts(surface) + molecule, 2, both._eri)
    return (hf-hf_s-hf_m)*HARTREE, (m2-m2_s-m2_m)*HARTREE, fs, fm


def odd_pairs(mf):
    """Number of occupied orbitals odd under the mirror x -> -x."""
    mol = mf.mol
    xyz = mol.atom_coords()
    start = mol.aoslice_by_atom()[:, 2]
    mirror = np.zeros((mol.nao, mol.nao))
    for i, label in enumerate(mol.ao_labels(fmt=None)):
        a = label[0]
        dist = np.linalg.norm(xyz - xyz[a] * np.array([-1, 1, 1]), axis=1)
        partner = int(np.argmin(dist))
        assert dist[partner] < 1e-6
        sign = -1 if label[3] in ("x", "xy", "xz") else 1
        mirror[start[partner] + i - start[a], i] = sign
    occ = mf.mo_coeff[:, mf.mo_occ > 0]
    trace = np.trace(occ.T @ mf.get_ovlp() @ mirror @ occ)
    count = (occ.shape[1] - trace) / 2
    assert abs(count - round(count)) < 0.01
    return round(count)


def lower_side_weights(mf):
    """Mulliken share of HOMO and LUMO on the lower SiH2 unit."""
    n = int((mf.mo_occ > 0).sum())
    sl = mf.mol.aoslice_by_atom()
    index = np.concatenate([np.arange(sl[a, 2], sl[a, 3]) for a in (1, 4, 5)])
    c = mf.mo_coeff[:, n-1:n+1]
    return (c * (mf.get_ovlp() @ c))[index].sum(axis=0)


flat, buckled = dimer(0, 0), dimer(TILT, -0.2)
mf_flat, _, _ = solve(flat, 10)
mf_buck, _, e_buck = solve(buckled, 10)
w_flat, w_buck = lower_side_weights(mf_flat), lower_side_weights(mf_buck)
assert np.allclose(w_flat, 0.5, atol=0.01)
assert w_buck[0] < 0.4 and w_buck[1] > 0.6

near, far, outer = 2.6, 3.2, 4.0
low_near = interaction(buckled, above_atom(buckled, 1, near))
low_far = interaction(buckled, above_atom(buckled, 1, far))
low_outer = interaction(buckled, above_atom(buckled, 1, outer))
up_near = interaction(buckled, above_atom(buckled, 0, near))
height = np.sqrt(near**2 - (LENGTH/2 - HALF_CC)**2)
sym_near = interaction(flat, ethylene(np.array([0, 0, height]), np.array([1.0, 0, 0])))
# in this basis the lower atom is preferred, yet both its contacts are repulsive
assert low_near[1] < sym_near[1] and low_near[1] < up_near[1]
assert low_near[1] > 0 and low_far[1] > 0

# closed four-membered ring built by hand with the mirror kept
ring = list(flat)
c_half, si_c = 0.78, 1.94
z_c = np.sqrt(si_c**2 - (LENGTH/2 - c_half)**2)
for sign in (-1, 1):
    c = np.array([sign * c_half, 0, z_c])
    si = np.array([sign * LENGTH/2, 0, 0])
    out = unit(-(np.array([-sign, 0, 0]) + unit(si - c)))
    ring.append(("C", c))
    for y in (-0.882, 0.882):
        ring.append(("H", c + 0.641 * out + np.array([0, y, 0])))
mf_ring, _, e_ring = solve(ring, 12)
_, _, e_eth = solve(ethylene(np.zeros(3), np.array([1.0, 0, 0])), 2)
e_product = (e_ring - e_buck - e_eth) * HARTREE
odd_reactants = odd_pairs(sym_near[2]) + odd_pairs(sym_near[3])
odd_product = odd_pairs(mf_ring)
assert odd_product == odd_reactants + 1
assert e_product < 0

# ---------------- sticking through an assumed precursor well ----------------
E_des, E_conv, nu_des, nu_conv = 0.30, 0.10, 1e14, 1e12


def sticking(T, barrier):
    return 1 / (1 + nu_des/nu_conv * np.exp(-(E_des - barrier)/(KB*T)))


def sticking_master(T, barrier):
    """Final share of bound molecules from the three-state rate equations."""
    kd, kc = nu_des*np.exp(-E_des/(KB*T)), nu_conv*np.exp(-barrier/(KB*T))
    rates = np.array([[-(kd+kc), 0, 0], [kd, 0, 0], [kc, 0, 0]])
    return expm(rates * 60 / (kd+kc))[2, 0]


for T in (300, 600):
    assert abs(sticking(T, E_conv) - sticking_master(T, E_conv)) < 1e-8
E_limit = E_des - KB*300*np.log(9 * nu_des/nu_conv)
assert abs(sticking_master(300, E_limit) - 0.9) < 1e-8
assert sticking(600, E_conv) < sticking(300, E_conv)

flip_ps = 1e12 / (1e13 * np.exp(-0.1/(KB*300)))
speed = np.sqrt(const.k * 300 / (28.05 * const.atomic_mass))
transit_ps = 1e-10 / speed * 1e12
assert flip_ps > transit_ps

# ---------------- output ----------------
print(f"Model b, t, D, s: {b:.2f}, {t:.2f}, {D:.2f}, {s:.3f} eV")
print(f"Crossing contact hopping: {g_cross:.3f} eV")
print(f"Gain/g^2 above lower atom: {gain_coeff['lower']:.3f} 1/eV")
print(f"Gain/g^2 above upper atom: {gain_coeff['upper']:.3f} 1/eV")
print(f"Gain/g^2 above atom of flat dimer: {gain_coeff['flat']:.3f} 1/eV")
print(f"Electronic gain above lower atom at g_cross: {gain_asym:.3f} eV")
print(f"Final contact hopping of scans: {g_end:.2f} eV")
print(f"Least gap, mirror path, flat: {abs(gap_flat):.3f} eV")
print(f"Least gap, equal contacts, buckled: {gap_buckled:.3f} eV")
print(f"Least gap, path via complex, buckled: {gap_asym:.3f} eV")
print(f"Electronic rise from complex on chosen path: {rise:.3f} eV")
print(f"On-site repulsion U: {U:.2f} eV")
print(f"Gain with U at g_cross, mirror path, flat: {gain_sym_U:.3f} eV")
print(f"Gain with U at g_cross, above lower atom: {gain_asym_U:.3f} eV")
print(f"Dimer length: {LENGTH/10:.3f} nm; tilt: {TILT:.0f} degrees")
print(f"Flat dimer, HOMO and LUMO share on one side: {w_flat[0]:.2f}, {w_flat[1]:.2f}")
print(f"Buckled, HOMO share on lower side: {w_buck[0]:.2f}")
print(f"Buckled, LUMO share on lower side: {w_buck[1]:.2f}")
print(f"Mirror-odd occupied pairs, reactants: {odd_reactants}")
print(f"Mirror-odd occupied pairs, ring product: {odd_product}")
print("Rigid-cluster interaction (HF, MP2), counterpoise corrected:")
print(f" lower atom, Si-C {near/10:.2f} nm: {low_near[0]:.3f}, {low_near[1]:.3f} eV")
print(f" lower atom, Si-C {far/10:.2f} nm: {low_far[0]:.3f}, {low_far[1]:.3f} eV")
print(f" lower atom, Si-C {outer/10:.2f} nm: {low_outer[0]:.4f}, {low_outer[1]:.4f} eV")
print(f" upper atom, Si-C {near/10:.2f} nm: {up_near[0]:.3f}, {up_near[1]:.3f} eV")
print(f" flat symmetric, Si-C {near/10:.2f} nm: {sym_near[0]:.3f}, {sym_near[1]:.3f} eV")
print(f"Unrelaxed ring minus reactants, MP2, no counterpoise: {e_product:.2f} eV")
print(f"Assumed desorption, conversion barriers: {E_des:.2f}, {E_conv:.2f} eV")
print(f"Assumed desorption, conversion prefactors: {nu_des:.0e}, {nu_conv:.0e} 1/s")
print(f"kT at 300 K: {KB*300:.4f} eV")
print(f"Sticking at 300 K: {sticking(300, E_conv):.3f}")
print(f"Sticking at 600 K: {sticking(600, E_conv):.3f}")
print(f"Largest conversion barrier for S = 0.9 at 300 K: {E_limit:.3f} eV")
print(f"Dimer flip time at 300 K (rough 0.1 eV barrier): {flip_ps:.1f} ps")
print(f"Ethylene time over 0.1 nm at 300 K: {transit_ps:.2f} ps")
print("PASS")
```

Running it gives:

```
Model b, t, D, s: 3.00, 0.40, 0.70, 0.806 eV
Crossing contact hopping: 1.095 eV
Gain/g^2 above lower atom: 0.982 1/eV
Gain/g^2 above upper atom: 0.069 1/eV
Gain/g^2 above atom of flat dimer: 0.588 1/eV
Electronic gain above lower atom at g_cross: 1.053 eV
Final contact hopping of scans: 3.00 eV
Least gap, mirror path, flat: 0.000 eV
Least gap, equal contacts, buckled: 1.210 eV
Least gap, path via complex, buckled: 1.612 eV
Electronic rise from complex on chosen path: 0.000 eV
On-site repulsion U: 1.00 eV
Gain with U at g_cross, mirror path, flat: 0.263 eV
Gain with U at g_cross, above lower atom: 1.008 eV
Dimer length: 0.230 nm; tilt: 18 degrees
Flat dimer, HOMO and LUMO share on one side: 0.50, 0.50
Buckled, HOMO share on lower side: 0.24
Buckled, LUMO share on lower side: 0.81
Mirror-odd occupied pairs, reactants: 10
Mirror-odd occupied pairs, ring product: 11
Rigid-cluster interaction (HF, MP2), counterpoise corrected:
 lower atom, Si-C 0.26 nm: 0.643, 0.696 eV
 lower atom, Si-C 0.32 nm: 0.191, 0.263 eV
 lower atom, Si-C 0.40 nm: 0.0172, 0.0272 eV
 upper atom, Si-C 0.26 nm: 1.647, 1.040 eV
 flat symmetric, Si-C 0.26 nm: 1.047, 0.913 eV
Unrelaxed ring minus reactants, MP2, no counterpoise: -2.85 eV
Assumed desorption, conversion barriers: 0.30, 0.10 eV
Assumed desorption, conversion prefactors: 1e+14, 1e+12 1/s
kT at 300 K: 0.0259 eV
Sticking at 300 K: 0.958
Sticking at 600 K: 0.324
Largest conversion barrier for S = 0.9 at 300 K: 0.124 eV
Dimer flip time at 300 K (rough 0.1 eV barrier): 4.8 ps
Ethylene time over 0.1 nm at 300 K: 0.34 ps
PASS
```
